# Metal–Carbon Bond Polarity from Two Orthogonal Orbitals: a numerical check

```python
"""
Polarity of a metal-carbon bond from two orthogonal orbitals.

Result under test: with gap = e_metal - e_carbon and coupling t = |<M|F|C>|,
two electrons in the lower orbital give
    n_carbon = 1 + p,  n_metal = 1 - p,  p = gap / sqrt(gap^2 + 4 t^2).
W = sqrt(gap^2 + 4 t^2) is the orbital splitting, b = 2 c_M c_C the bond order,
and x = gap / (2 t) the only ratio on which p depends.

The formula is tested against matrix diagonalization, and then against the
Be-C bond of dimethylberyllium (restricted Hartree-Fock, def2-SVP).
Energies are in eV and lengths in angstrom unless stated otherwise.
"""
import numpy as np
from scipy.linalg import eigh
from scipy.constants import physical_constants
from pyscf import gto, scf, ao2mo

HARTREE = physical_constants["Hartree energy in eV"][0]
K_B = physical_constants["Boltzmann constant in eV/K"][0]


def polarity_formula(gap, t):
    return gap / np.sqrt(gap**2 + 4 * t**2)


def diagonalize(e_metal, e_carbon, coupling):
    """Orbital energies and orbitals; row 0 is metal, row 1 is carbon."""
    return np.linalg.eigh(np.array([[e_metal, coupling],
                                    [coupling, e_carbon]]))


def polarity_numeric(gap, t):
    _, c = diagonalize(gap / 2, -gap / 2, -t)
    return c[1, 0]**2 - c[0, 0]**2


# ---------- tests of the two-orbital result ----------
rng = np.random.default_rng(4)
for _ in range(200):
    e_m, e_c = rng.uniform(-15, 5, 2)
    t = rng.uniform(0.2, 8)
    gap = e_m - e_c
    W = np.sqrt(gap**2 + 4 * t**2)
    energy, c = diagonalize(e_m, e_c, -t)
    p = polarity_formula(gap, t)
    assert np.allclose(energy, [(e_m + e_c - W) / 2, (e_m + e_c + W) / 2])
    assert np.isclose(2 * c[1, 0]**2, 1 + p)
    assert np.isclose(2 * c[0, 0]**2, 1 - p)
    assert np.isclose(c[0, 0] / c[1, 0], 2 * t / (W + gap))
    bond_order = 2 * c[0, 0] * c[1, 0]
    assert np.isclose(bond_order, 2 * t / W)
    # inverse relation, from numerical populations
    p_num = c[1, 0]**2 - c[0, 0]**2
    assert np.isclose(p_num / bond_order, gap / (2 * t))
    # upper orbital has the opposite polarity
    assert np.isclose(c[1, 1]**2 - c[0, 1]**2, -p)
    # opposite coupling sign leaves the populations unchanged
    _, c_flip = diagonalize(e_m, e_c, t)
    assert np.allclose(c_flip[:, 0]**2, c[:, 0]**2)
    # population as derivative of the total energy
    d = 1e-4
    up = 2 * diagonalize(e_m, e_c + d, -t)[0][0]
    down = 2 * diagonalize(e_m, e_c - d, -t)[0][0]
    assert abs((up - down) / (2 * d) - (1 + p)) < 1e-6
    # trends with gap and coupling
    dp_dgap = (polarity_numeric(gap + d, t)
               - polarity_numeric(gap - d, t)) / (2 * d)
    dp_dt = (polarity_numeric(gap, t + d)
             - polarity_numeric(gap, t - d)) / (2 * d)
    assert abs(dp_dgap - 4 * t**2 / W**3) < 1e-5
    assert abs(dp_dt + 4 * gap * t / W**3) < 1e-5

# limiting laws: next terms are of relative order x^2 and 1/x^2
x_small, x_large = 0.03, 30.0
assert abs((polarity_numeric(2 * x_small, 1) - x_small) / x_small**3
           + 0.5) < 0.001
assert abs((1 - polarity_numeric(2 * x_large, 1)) * x_large**2 - 0.5) < 0.001


# ---------- dimethylberyllium ----------
CH_LENGTH, BE_C_H_ANGLE = 1.09, 112.0


def inverse_sqrt(matrix):
    value, vector = np.linalg.eigh(matrix)
    return (vector / np.sqrt(value)) @ vector.T


def run_molecule(be_c):
    """Hartree-Fock and the pair of hybrids for one Be-C bond."""
    tilt = np.radians(180 - BE_C_H_ANGLE)
    atoms = [("Be", (0.0, 0.0, 0.0))]
    for side in (1, -1):
        atoms.append(("C", (0.0, 0.0, side * be_c)))
        for k in range(3):
            a = 2 * np.pi * k / 3
            h = np.array([CH_LENGTH * np.sin(tilt) * np.cos(a),
                          CH_LENGTH * np.sin(tilt) * np.sin(a),
                          be_c + CH_LENGTH * np.cos(tilt)])
            atoms.append(("H", tuple(side * h)))
    mol = gto.M(atom=atoms, basis="def2-svp", unit="Angstrom", verbose=0)
    small = gto.M(atom=atoms, basis="sto-3g", unit="Angstrom", verbose=0)
    mf = scf.RHF(mol)
    mf.conv_tol = 1e-10
    mf.kernel()
    assert mf.converged

    # atom-centred orbitals that span the occupied space exactly
    S = mol.intor("int1e_ovlp")
    S_small = small.intor("int1e_ovlp")
    S_cross = gto.intor_cross("int1e_ovlp", mol, small)
    occ = mf.mo_coeff[:, mf.mo_occ > 0]
    to_big = np.linalg.solve(S, S_cross)
    rough = to_big @ np.linalg.solve(S_small, S_cross.T @ occ)
    rough = rough @ inverse_sqrt(rough.T @ S @ rough)
    O = occ @ occ.T @ S
    R = rough @ rough.T @ S
    one = np.eye(len(S))
    atomic = (O @ R + (one - O) @ (one - R)) @ to_big

    # drop the three 1s cores and keep valence orbitals only
    labels = small.ao_labels(fmt=None)
    keep = [i for i, l in enumerate(labels)
            if l[1] == "H" or not l[2].startswith("1s")]
    labels = [labels[i] for i in keep]
    core = mf.mo_coeff[:, :3]
    raw = atomic[:, keep]
    raw = raw - core @ (core.T @ S @ raw)
    raw = raw / np.sqrt(np.diag(raw.T @ S @ raw))
    valence = raw @ inverse_sqrt(raw.T @ S @ raw)
    D = valence.T @ S @ mf.make_rdm1() @ S @ valence
    assert abs(np.trace(D) - 16) < 1e-6   # all valence electrons are held

    be_s = next(i for i, l in enumerate(labels)
                if l[0] == 0 and l[2].startswith("2s"))
    be_z = next(i for i, l in enumerate(labels)
                if l[0] == 0 and l[2].startswith("2p") and l[3] == "z")
    on_be = [i for i, l in enumerate(labels) if l[0] == 0]
    on_c = [i for i, l in enumerate(labels) if l[0] == 1]
    pair = np.zeros((len(labels), 2))
    pair[be_s, 0] = pair[be_z, 0] = 1 / np.sqrt(2)
    pair[on_c, 1] = (D @ pair[:, 0])[on_c]
    pair[:, 1] /= np.linalg.norm(pair[:, 1])
    orb = valence @ pair
    assert np.allclose(orb.T @ S @ orb, np.eye(2), atol=1e-8)
    z = mol.intor("int1e_r")[2]
    assert orb[:, 0] @ z @ orb[:, 0] > 0   # Be hybrid points at this carbon

    fock_ao = mf.get_fock()
    F = orb.T @ fock_ao @ orb * HARTREE
    raw_pair = raw @ pair
    raw_pair = raw_pair / np.sqrt(np.diag(raw_pair.T @ S @ raw_pair))
    return dict(mol=mol, energy=mf.e_tot * HARTREE, orb=orb, F=F,
                gap=F[0, 0] - F[1, 1], t=abs(F[0, 1]),
                n=np.diag(pair.T @ D @ pair),
                be_charge=2 - sum(D[i, i] for i in on_be),
                S_raw=raw_pair.T @ S @ raw_pair,
                F_raw=raw_pair.T @ fock_ao @ raw_pair * HARTREE)


lengths = np.array([1.60, 1.70, 1.80])
runs = [run_molecule(r) for r in lengths]
main = runs[1]
gap, t, F = main["gap"], main["t"], main["F"]
W = np.sqrt(gap**2 + 4 * t**2)
p = polarity_formula(gap, t)
p_molecule = (main["n"][1] - main["n"][0]) / 2

relative = np.array([r["energy"] - main["energy"] for r in runs])
a2, a1, _ = np.polyfit(lengths - 1.70, relative, 2)
best_length = 1.70 - a1 / (2 * a2)
assert a2 > 0 and 1.60 < best_length < 1.80
assert gap > 0
assert runs[0]["t"] > runs[2]["t"]      # stretching weakens the coupling
# The whole molecule has couplings outside the pair, hence a coarse tolerance.
assert abs(p - p_molecule) < 0.15

# overlap kept: generalized problem and Mulliken populations
_, c_raw = eigh(main["F_raw"], main["S_raw"])
p_overlap = c_raw[1, 0]**2 - c_raw[0, 0]**2

# electron pair with explicit repulsion, other electrons held fixed
eri = ao2mo.kernel(main["mol"], main["orb"], compact=False)
eri = eri.reshape(2, 2, 2, 2) * HARTREE


def mean_field(density):
    return (np.einsum("pqrs,rs->pq", eri, density)
            - 0.5 * np.einsum("prqs,rs->pq", eri, density))


_, c_pair = np.linalg.eigh(F)
low = c_pair[:, 0]
h = F - mean_field(2 * np.outer(low, low))
E_single = 2 * low @ h @ low + np.einsum("pqrs,p,q,r,s", eri,
                                         low, low, low, low)
H_pair = (np.kron(h, np.eye(2)) + np.kron(np.eye(2), h)
          + eri.transpose(0, 2, 1, 3).reshape(4, 4))
E_pair, states = np.linalg.eigh(H_pair)
wave = states[:, 0].reshape(2, 2)
assert np.allclose(wave, wave.T, atol=1e-7)   # singlet
assert E_pair[0] <= E_single + 1e-8
n_pair = 2 * np.sum(wave**2, axis=1)
p_correlated = (n_pair[1] - n_pair[0]) / 2

# gap if the two electrons were shared equally
sign = -np.sign(F[0, 1])
F_equal = h + mean_field(np.array([[1.0, sign], [sign, 1.0]]))
gap_equal = F_equal[0, 0] - F_equal[1, 1]

# ---------- output ----------
print("Two-orbital model: x = gap/(2t), polarity p, bond order b")
for x in (0.0, 0.5, 1.0, 2.0, 4.0):
    _, c = diagonalize(x, -x, -1.0)
    print(f"  x = {x:.1f}: p = {c[1, 0]**2 - c[0, 0]**2:.3f}, "
          f"b = {2 * c[0, 0] * c[1, 0]:.3f}")
print("Dimethylberyllium, RHF/def2-SVP")
print(f"Be-C length used: {lengths[1]:.2f} angstrom")
print(f"C-H length used: {CH_LENGTH:.2f} angstrom")
print(f"Be-C-H angle used: {BE_C_H_ANGLE:.0f} degrees")
print(f"Be-C length at minimum of parabola: {best_length:.3f} angstrom")
print(f"Be hybrid energy: {F[0, 0]:.3f} eV")
print(f"C hybrid energy: {F[1, 1]:.3f} eV")
print(f"gap: {gap:.3f} eV")
print(f"coupling t: {t:.3f} eV")
print(f"ratio x: {gap / (2 * t):.4f}")
print(f"orbital splitting W: {W:.3f} eV")
print(f"lower, upper orbital energy: {(F[0, 0] + F[1, 1] - W) / 2:.3f}, "
      f"{(F[0, 0] + F[1, 1] + W) / 2:.3f} eV")
print(f"polarity p, two orbitals: {p:.4f}")
print(f"bond order b, two orbitals: {2 * t / W:.4f}")
print(f"electrons on Be, C hybrid, two orbitals: {1 - p:.4f}, {1 + p:.4f}")
print(f"p with half the gap: {polarity_numeric(gap / 2, t):.4f}")
print(f"p with half the coupling: {polarity_numeric(gap, t / 2):.4f}")
print("Comparison with other treatments")
print(f"electrons on Be, C hybrid, whole molecule: "
      f"{main['n'][0]:.4f}, {main['n'][1]:.4f}")
print(f"polarity, whole molecule: {p_molecule:.4f}")
print(f"Be charge from two model bonds: {2 * p:.3f} e")
print(f"Be charge, whole molecule: {main['be_charge']:.3f} e")
print(f"hybrid overlap before orthogonalization: {main['S_raw'][0, 1]:.3f}")
print(f"polarity of isolated pair of overlapping hybrids (Mulliken): {p_overlap:.4f}")
print(f"polarity with pair correlation: {p_correlated:.4f}")
print(f"pair correlation energy: {E_pair[0] - E_single:.3f} eV")
print(f"gap if electrons were shared equally: {gap_equal:.3f} eV")
for r, run in zip(lengths, runs):
    print(f"Be-C {r:.2f} angstrom: gap {run['gap']:.3f} eV, "
          f"t {run['t']:.3f} eV, "
          f"p {polarity_formula(run['gap'], run['t']):.4f}")
print(f"kT at 400 K: {K_B * 400:.4f} eV")
print("checks complete")
```

It prints:

```
Two-orbital model: x = gap/(2t), polarity p, bond order b
  x = 0.0: p = 0.000, b = 1.000
  x = 0.5: p = 0.447, b = 0.894
  x = 1.0: p = 0.707, b = 0.707
  x = 2.0: p = 0.894, b = 0.447
  x = 4.0: p = 0.970, b = 0.243
Dimethylberyllium, RHF/def2-SVP
Be-C length used: 1.70 angstrom
C-H length used: 1.09 angstrom
Be-C-H angle used: 112 degrees
Be-C length at minimum of parabola: 1.708 angstrom
Be hybrid energy: 4.144 eV
C hybrid energy: -1.470 eV
gap: 5.614 eV
coupling t: 15.441 eV
ratio x: 0.1818
orbital splitting W: 31.389 eV
lower, upper orbital energy: -14.358, 17.031 eV
polarity p, two orbitals: 0.1788
bond order b, two orbitals: 0.9839
electrons on Be, C hybrid, two orbitals: 0.8212, 1.1788
p with half the gap: 0.0905
p with half the coupling: 0.3417
Comparison with other treatments
electrons on Be, C hybrid, whole molecule: 0.8187, 1.1834
polarity, whole molecule: 0.1824
Be charge from two model bonds: 0.358 e
Be charge, whole molecule: 0.175 e
hybrid overlap before orthogonalization: 0.661
polarity of isolated pair of overlapping hybrids (Mulliken): 0.0916
polarity with pair correlation: 0.1734
pair correlation energy: -0.242 eV
gap if electrons were shared equally: 4.741 eV
Be-C 1.60 angstrom: gap 6.503 eV, t 16.828 eV, p 0.1897
Be-C 1.70 angstrom: gap 5.614 eV, t 15.441 eV, p 0.1788
Be-C 1.80 angstrom: gap 4.858 eV, t 14.171 eV, p 0.1690
kT at 400 K: 0.0345 eV
checks complete
```
